# Anisotropic Gamma-valley electron mass in biaxially strained GaAs: verification in Python

```python
"""
Gamma-valley electron mass of (001) biaxially strained GaAs.
Result under test, with light-hole/split-off strain mixing dropped:
  m0/m_z    = 1 + R + EP*(2/(3 DL) + 1/(3 DS))
  m0/m_perp = 1 + R + EP*(1/(2 DH) + 1/(6 DL) + 1/(3 DS))
DH, DL, DS: gaps from the conduction edge to the heavy-hole, light-hole and
split-off edges; EP: Kane energy; R: constant remote-band term.
DH = Eg + a*T + Q, DL = Eg + a*T - Q, DS = Eg + Delta + a*T,
T = trace of strain, Q = b*(e_zz - e_xx).
The effect of restoring the mixing is tested as well.
The independent side is an eight-band matrix in the basis (S,X,Y,Z) x spin,
diagonalized at finite k. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of GaAs at 300 K
GAP, DELTA, EP = 1.42, 0.34, 28.0
A_GAP, B_SHEAR = -8.3, -2.0
C11, C12 = 119.0, 54.0
MASS0 = 0.063
STRAIN = -0.01
TEMPERATURE = 300.0
THICKNESS = 100.0
DENSITY = 1e16

T0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
KT = const.k * TEMPERATURE / const.e


def remote_term(ep):
    """Remote-band term that reproduces the unstrained mass."""
    return 1 / MASS0 - 1 - ep * (2 / (3 * GAP) + 1 / (3 * (GAP + DELTA)))


R = remote_term(EP)


def strain_state(e):
    ezz = -2 * C12 / C11 * e
    return ezz, 2 * e + ezz, B_SHEAR * (ezz - e)


def gaps(e, eg=GAP):
    _, trace, q = strain_state(e)
    center = eg + A_GAP * trace
    return center + q, center - q, center + DELTA


def inverse_masses(e, ep=EP, eg=GAP):
    """Derived formula without valence mixing: (z, in-plane)."""
    dh, dl, ds = gaps(e, eg)
    base = 1 + remote_term(ep)
    return np.array([base + ep * (2 / (3 * dl) + 1 / (3 * ds)),
                     base + ep * (1 / (2 * dh) + 1 / (6 * dl) + 1 / (3 * ds))])


def mixed_inverse_masses(e):
    """Derived formula with light-hole/split-off mixing: (z, in-plane)."""
    dh, dl, ds = gaps(e)
    q = strain_state(e)[2]
    n = dl * ds - 2 * q**2
    z = (2 * ds / 3 + dl / 3 + 4 * q / 3) / n
    x = 1 / (2 * dh) + (ds / 6 + dl / 3 - 2 * q / 3) / n
    return 1 + R + EP * np.array([z, x])


# Angular momentum in the basis X, Y, Z, and Pauli matrices
L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j, k], L[i, k, j] = -1j, 1j
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
LS = sum(np.kron(L[i], SIGMA[i]) for i in range(3))
JZ = np.kron(L[2], I2) + np.kron(I3, SIGMA[2]) / 2
P_QUARTET = (LS + 2 * I6) / 3
P_SO = I6 - P_QUARTET
P_HH = (JZ @ JZ - I6 / 4) / 2
P_LH = P_QUARTET - P_HH


def valence_matrix(e, mixing):
    ezz = strain_state(e)[0]
    l2 = sum(L[i] @ L[i] for i in range(3))
    orbital = -3 * B_SHEAR * sum(
        (L[i] @ L[i] - l2 / 3) * (e, e, ezz)[i] for i in range(3))
    strain = np.kron(orbital, I2)
    if not mixing:
        strain = P_QUARTET @ strain @ P_QUARTET + P_SO @ strain @ P_SO
    return DELTA / 3 * (LS - I6) + strain


def conduction_pair(kvec, e, mixing):
    """The two highest eigenvalues of the eight-band matrix."""
    kvec = np.asarray(kvec, float)
    h = np.zeros((8, 8), complex)
    edge = GAP + A_GAP * strain_state(e)[1]
    h[:2, :2] = (edge + (1 + R) * T0 * kvec @ kvec) * I2
    h[2:, 2:] = valence_matrix(e, mixing)
    coupling = np.kron((1j * np.sqrt(EP * T0) * kvec)[None, :], I2)
    h[:2, 2:] = coupling
    h[2:, :2] = coupling.conj().T
    return np.linalg.eigvalsh(h)[-2:]


def numeric_inverse(direction, e, mixing, step=0.02):
    """m0/m from finite differences with one Richardson step."""
    u = np.asarray(direction, float)
    u = u / np.linalg.norm(u)
    e0 = conduction_pair(0 * u, e, mixing)[1]
    f = [(conduction_pair(s * u, e, mixing)[1] - e0) / (T0 * s**2)
         for s in (step, 2 * step)]
    return (4 * f[0] - f[1]) / 3


Z, X = (0, 0, 1), (1, 0, 0)

# Normal strain from minimum elastic energy, strains in percent
energy = lambda z: C11 / 2 * (2 + z * z) + C12 * (1 - 2 * z)
relaxed = minimize_scalar(energy).x
assert abs(relaxed - 100 * strain_state(-0.01)[0]) < 1e-5

# Squared projections of the coupled orbitals on the valence families
weights = {}
for name, index in (("Z", 4), ("X", 0)):
    weights[name] = [p[index, index].real for p in (P_HH, P_LH, P_SO)]
assert np.allclose(weights["Z"], [0, 2 / 3, 1 / 3], atol=1e-12)
assert np.allclose(weights["X"], [1 / 2, 1 / 6, 1 / 3], atol=1e-12)

# Band edges, light-hole/split-off coupling, and masses for both strain signs
for e in (STRAIN, -STRAIN):
    edge = GAP + A_GAP * strain_state(e)[1]
    levels = np.linalg.eigvalsh(valence_matrix(e, False))
    assert np.allclose(np.sort(edge - levels),
                       np.sort(np.repeat(gaps(e), 2)), atol=1e-12)
    block = P_LH @ valence_matrix(e, True) @ P_SO
    assert abs(np.linalg.norm(block, 2)
               - np.sqrt(2) * abs(strain_state(e)[2])) < 1e-12
    for mixing, formula in ((False, inverse_masses),
                            (True, mixed_inverse_masses)):
        iz, ix = formula(e)
        assert abs(numeric_inverse(Z, e, mixing) - iz) < 1e-4
        assert abs(numeric_inverse(X, e, mixing) - ix) < 1e-4
        assert abs(numeric_inverse((1, 1, 0), e, mixing) - ix) < 1e-4
        tilted = np.array([0.3, 0.5, 0.7])
        c2 = tilted[2]**2 / (tilted @ tilted)
        assert abs(numeric_inverse(tilted, e, mixing)
                   - c2 * iz - (1 - c2) * ix) < 1e-4
        pair = conduction_pair(0.1 * tilted, e, mixing)
        assert abs(pair[1] - pair[0]) < 1e-11
    mean = (numeric_inverse(Z, e, False) + 2 * numeric_inverse(X, e, False)) / 3
    assert abs(mean - 1 - R - EP / 3 * sum(1 / d for d in gaps(e))) < 1e-4

# Linear anisotropy per unit in-plane strain, with and without mixing
h = 1e-4
slope = {}
for mixing in (False, True):
    aniso = [numeric_inverse(Z, e, mixing) - numeric_inverse(X, e, mixing)
             for e in (h, -h)]
    slope[mixing] = (aniso[0] - aniso[1]) / (2 * h)
q_slope = strain_state(1.0)[2]
keep = EP * q_slope / GAP**2
cross = 2 * EP * q_slope / (GAP * (GAP + DELTA))
assert abs(slope[False] / keep - 1) < 1e-3
assert abs(slope[True] / (keep + cross) - 1) < 1e-3
omitted_ratio = (slope[True] - slope[False]) / slope[False]
assert abs(omitted_ratio - 2 * GAP / (GAP + DELTA)) < 2e-3


# Mixing changes the mean inverse mass only in second order of strain
def mean_change(e):
    d = [numeric_inverse(u, e, True) - numeric_inverse(u, e, False)
         for u in (Z, X)]
    return (d[0] + 2 * d[1]) / 3


mean_order_ratio = mean_change(0.002) / mean_change(0.001)
assert abs(mean_order_ratio - 4) < 0.1

# Momentum element between stretched s-like and p-like functions
grid = np.linspace(-12, 12, 8001)
dz = grid[1] - grid[0]


def momentum_element(stretch):
    u = grid / (1 + stretch)
    s, p = np.exp(-u**2 / 2), u * np.exp(-u**2 / 3)
    s, p = (f / np.sqrt(np.sum(f * f) * dz) for f in (s, p))
    return np.sum(s * np.gradient(p, dz)) * dz


ezz, trace, q = strain_state(STRAIN)
scale = momentum_element(ezz) / momentum_element(0)
assert abs(scale * (1 + ezz) - 1) < 1e-5

# Worked example and effects left out of the derived formula.
# The scaled-P masses assume rigidly stretched orbitals and are no estimate for
# GaAs: atomistic models give the opposite sign, which reduces the anisotropy.
# The mass at thermal energy leaves out k^2 terms in the valence block, which
# contribute at the same order as the nonparabolicity.
inv = inverse_masses(STRAIN)
mixed = mixed_inverse_masses(STRAIN)
stretch = np.array([1 + ezz, 1 + STRAIN])**-2
scaled = 1 + R + (inv - 1 - R) * stretch
both = 1 + R + (mixed - 1 - R) * stretch
mz, mp = 1 / inv
tz, tp = 1 / inverse_masses(-STRAIN)
shift = abs(numeric_inverse(Z, STRAIN, False, 0.01)
            - numeric_inverse(Z, STRAIN, False, 0.02))
assert shift < 1e-4
e0 = conduction_pair((0, 0, 0), STRAIN, False)[1]
k_th = brentq(lambda k: conduction_pair((0, 0, k), STRAIN, False)[1]
              - e0 - 1.5 * KT, 1e-3, 1.0)
m_thermal = T0 * k_th**2 / (1.5 * KT)
rz, rp = 1 / inverse_masses(0.8 * STRAIN)
nz, np_ = 1 / inverse_masses(STRAIN, eg=GAP - 0.03)
lz, lp = 1 / inverse_masses(STRAIN, ep=23.0)
confinement = np.pi**2 * T0 / mz / THICKNESS**2
m_dos = (mz * mp**2)**(1 / 3)
n_c = 2 * (m_dos * KT / (4 * np.pi * T0))**1.5 * 1e21
dh, dl, ds = gaps(STRAIN)

print(f"input gap, spin-orbit splitting: {GAP:.2f}, {DELTA:.2f} eV")
print(f"input Kane energy EP: {EP:.1f} eV")
print(f"input a (gap), b (shear): {A_GAP:.1f}, {B_SHEAR:.1f} eV")
print(f"input C11, C12: {C11:.0f}, {C12:.0f} GPa")
print(f"input unstrained mass: {MASS0:.3f} m0")
print(f"input temperature: {TEMPERATURE:.0f} K")
print(f"remote-band term R: {R:.3f}")
print(f"in-plane strain: {100*STRAIN:.2f} %")
print(f"normal strain: {100*ezz:.3f} %")
print(f"strain trace: {100*trace:.3f} %")
print(f"hydrostatic gap shift: {1000*A_GAP*trace:.1f} meV")
print(f"shear energy Q: {1000*q:.1f} meV")
print(f"gaps DH, DL, DS: {dh:.4f}, {dl:.4f}, {ds:.4f} eV")
print("weights of Z on HH, LH, SO:", np.round(np.abs(weights["Z"]), 4))
print("weights of X on HH, LH, SO:", np.round(weights["X"], 4))
print(f"m0/m unstrained: {1/MASS0:.3f}")
print(f"m0/m_z, m0/m_perp, no mixing: {inv[0]:.3f}, {inv[1]:.3f}")
print(f"m_z, m_perp, no mixing: {mz:.5f}, {mp:.5f} m0")
print(f"m_z/m_perp, no mixing: {mz/mp:.4f}")
print(f"m_z, m_perp at +1% strain, no mixing: {tz:.5f}, {tp:.5f} m0")
print(f"m0/m_z shift on halving k step: {shift:.1e}")
print(f"linear anisotropy at -1%, no mixing: {slope[False]*STRAIN:.4f}")
print(f"linear anisotropy at -1%, mixing: {slope[True]*STRAIN:.4f}")
print(f"omitted/retained linear anisotropy: {omitted_ratio:.3f}")
print(f"mean change ratio, strain doubled: {mean_order_ratio:.3f}")
print(f"m_z, m_perp with mixing: {1/mixed[0]:.5f}, {1/mixed[1]:.5f} m0")
print(f"m_z/m_perp with mixing: {mixed[1]/mixed[0]:.4f}")
print(f"momentum factor along z, rigidly stretched orbitals: {scale:.5f}")
print(f"m_z, m_perp, scaled P only: {1/scaled[0]:.5f}, {1/scaled[1]:.5f} m0")
print(f"m_z, m_perp, mixing + scaled P: {1/both[0]:.5f}, {1/both[1]:.5f} m0")
print(f"m_z/m_perp, mixing + scaled P: {both[1]/both[0]:.4f}")
print(f"thermal energy 3kT/2: {1500*KT:.1f} meV")
print(f"m_z at that energy (k^2/E): {m_thermal:.5f} m0")
print(f"m_z, m_perp if 20% relaxed: {rz:.5f}, {rp:.5f} m0")
print(f"m_z, m_perp, gap narrowed 30 meV: {nz:.5f}, {np_:.5f} m0")
print(f"m_z, m_perp for EP = 23 eV: {lz:.5f}, {lp:.5f} m0")
print(f"confinement energy, {THICKNESS:.0f} nm, hard walls, flat band: {1000*confinement:.2f} meV")
print(f"effective conduction density of states: {n_c:.2e} cm^-3")
print(f"occupation n/Nc at n = {DENSITY:.0e} cm^-3: {DENSITY/n_c:.3f}")
print("done: every assertion held")
```

Output:

```
input gap, spin-orbit splitting: 1.42, 0.34 eV
input Kane energy EP: 28.0 eV
input a (gap), b (shear): -8.3, -2.0 eV
input C11, C12: 119, 54 GPa
input unstrained mass: 0.063 m0
input temperature: 300 K
remote-band term R: -3.576
in-plane strain: -1.00 %
normal strain: 0.908 %
strain trace: -1.092 %
hydrostatic gap shift: 90.7 meV
shear energy Q: -38.2 meV
gaps DH, DL, DS: 1.4725, 1.5488, 1.8507 eV
weights of Z on HH, LH, SO: [0.     0.6667 0.3333]
weights of X on HH, LH, SO: [0.5    0.1667 0.3333]
m0/m unstrained: 15.873
m0/m_z, m0/m_perp, no mixing: 14.520, 14.988
m_z, m_perp, no mixing: 0.06887, 0.06672 m0
m_z/m_perp, no mixing: 1.0323
m_z, m_perp at +1% strain, no mixing: 0.05723, 0.05929 m0
m0/m_z shift on halving k step: 2.6e-06
linear anisotropy at -1%, no mixing: -0.5298
linear anisotropy at -1%, mixing: -1.3846
omitted/retained linear anisotropy: 1.614
mean change ratio, strain doubled: 4.088
m_z, m_perp with mixing: 0.07123, 0.06559 m0
m_z/m_perp with mixing: 1.0858
momentum factor along z, rigidly stretched orbitals: 0.99101
m_z, m_perp, scaled P only: 0.07035, 0.06517 m0
m_z, m_perp, mixing + scaled P: 0.07277, 0.06407 m0
m_z/m_perp, mixing + scaled P: 1.1357
thermal energy 3kT/2: 38.8 meV
m_z at that energy (k^2/E): 0.07081 m0
m_z, m_perp if 20% relaxed: 0.06769, 0.06597 m0
m_z, m_perp, gap narrowed 30 meV: 0.06738, 0.06524 m0
m_z, m_perp for EP = 23 eV: 0.06774, 0.06602 m0
confinement energy, 100 nm, hard walls, flat band: 0.55 meV
effective conduction density of states: 4.39e+17 cm^-3
occupation n/Nc at n = 1e+16 cm^-3: 0.023
done: every assertion held
```
